# Mobility of a strongly screened electron layer with in-plane charges

## Problem

A flat electron layer of density $n$ contains single charges $\pm e$ at random, uncorrelated places in its plane, $N$ of them per unit area. The electrons have an isotropic parabolic mass $m$ and occupy $g=g_sg_v$ equal species, with spin degeneracy $g_s=2$ and valley degeneracy $g_v=2$. The temperature is zero, and a collision changes neither spin nor valley.

Treat screening as linear and static, and scattering in the Born approximation. Show that when the screening wave number is much larger than the Fermi wave number $k_F$, the mobility $\mu$ depends on neither $m$ nor the permittivity $\kappa$. Find its value for $N=10^{11}\ \mathrm{cm^{-2}}$, and determine when the result can be used.

The algebra is in Gaussian units with $e>0$. If the two sides of the layer have permittivities $\kappa_1$ and $\kappa_2$, then $\kappa=(\kappa_1+\kappa_2)/2$. To see this, try a radial field $E(r)$ that is the same on both sides, so that its tangential part is continuous. Gauss's law gives $2\pi r^2(\kappa_1+\kappa_2)E=4\pi e$, hence $E=e/(\kappa r^2)$.

## First estimate by scaling

Drop all pure numbers, including $g$. The density of states per area and energy scales as $D\sim m/\hbar^2$. A well-screened charge displaces about one electron. If its screened potential energy has the area integral $U$, the displaced number is about $DU$, so $U\sim1/D\sim\hbar^2/m$. The permittivity has already dropped out.

The golden rule then gives
$$
\frac1\tau\sim\frac{N U^2D}{\hbar}\sim\frac{N}{\hbar D}\sim\frac{\hbar N}{m},
\qquad
\mu\sim\frac{e\tau}{m}\sim\frac{e}{\hbar N}.
$$
A heavier electron is scattered more slowly, because its layer screens better, but it also responds less to the field. The two effects cancel. With $e/\hbar=1.519\times10^{15}\ \mathrm{V^{-1}s^{-1}}$ and $N=10^{15}\ \mathrm{m^{-2}}$, the estimate is $1.5\ \mathrm{m^2/Vs}$, or $15\,000\ \mathrm{cm^2/Vs}$.

## Solution in the Born approximation

**Bare potential.** In three dimensions $1/r$ has the transform $4\pi/(q^2+k_z^2)$, where $q$ is the in-plane wave number. Setting $z=0$ means integrating over $k_z$:
$$
\int_{-\infty}^{\infty}\frac{dk_z}{2\pi}\frac{4\pi}{q^2+k_z^2}=\frac{2\pi}{q}.
$$
A charge of sign $\sigma=\pm1$, positive when it repels electrons, therefore has the bare potential energy $2\pi\sigma e^2/(\kappa q)$.

**Response of the layer.** Let the total potential energy $U(q)$ change the electron density by $-\chi U$. First-order perturbation theory gives
$$
\chi(q)=g\int\frac{d^2k}{(2\pi)^2}\,
\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}} .
$$
In the second term replace $\mathbf k$ by $-\mathbf k-\mathbf q$. It becomes equal to the first, so the integral is twice that over the filled circle, taken as a principal value. With $x$ the component of $\mathbf k$ along $\mathbf q$, the energy difference is $\hbar^2q(x+q/2)/m$, and the other component contributes a length $2\sqrt{k_F^2-x^2}$. Thus
$$
\chi=\frac{gm}{\pi^2\hbar^2q}\,I,\qquad
I=P\!\int_{-k_F}^{k_F}\frac{\sqrt{k_F^2-x^2}}{x+c}\,dx,\qquad c=\frac q2 .
$$
Write $k_F^2-x^2=(k_F^2-c^2)-(x+c)(x-c)$ and divide by the square root:
$$
I=(k_F^2-c^2)\,P\!\int_{-k_F}^{k_F}\frac{dx}{(x+c)\sqrt{k_F^2-x^2}}+\pi c .
$$
Put $x=-k_F\cos\varphi$ and $t=\tan(\varphi/2)$. The remaining integral becomes
$$
P\!\int_0^\infty\frac{2\,dt}{(k_F+c)t^2-(k_F-c)} .
$$
For $c<k_F$ it is proportional to $P\int_0^\infty dt/(t^2-t_0^2)$. The antiderivative $(2t_0)^{-1}\ln|(t-t_0)/(t+t_0)|$ vanishes at both ends, and its singular parts cancel at $t_0$, so the integral is zero. Then $I=\pi q/2$ and
$$
\chi(q)=D=\frac{gm}{2\pi\hbar^2}\qquad(q<2k_F).
$$
For $c>k_F$ the integral is $\pi/\sqrt{c^2-k_F^2}$, which gives $\chi=D\,[1-\sqrt{1-(2k_F/q)^2}\,]$. Elastic collisions on the Fermi circle have $q\le2k_F$, so at zero temperature they all see the constant response.

**Screened potential.** The displaced electrons add their own potential:
$$
U=\frac{2\pi e^2}{\kappa q}(\sigma-DU)
\quad\Rightarrow\quad
U(q)=\frac{2\pi\sigma e^2}{\kappa(q+q_{TF})},\qquad
q_{TF}=\frac{2\pi e^2D}{\kappa}=\frac{gme^2}{\kappa\hbar^2}.
$$
If $q_{TF}\gg2k_F$, then $q$ can be dropped for every collision and $U\to\sigma/D$. The displaced density integrates to one electron, whatever the permittivity.

**Relaxation rate.** In area $A$ one charge has the matrix element $U(q)/A$. For random positions the cross terms between charges average to zero, leaving $NA$ equal contributions. The final states belong to one species, with density $D_1=D/g=m/(2\pi\hbar^2)$.

To find the angular weight, let a force $F$ change the distribution by $(-\partial f/\partial\varepsilon)\Phi(\theta)$. With $W$ the scattering rate per unit angle, the steady Boltzmann equation is
$$
Fv\cos\theta=\int d\theta'\,W(\theta-\theta')\,[\Phi(\theta)-\Phi(\theta')] .
$$
The trial form $\Phi=Fv\tau\cos\theta$ solves it. The part of $\cos\theta'$ odd in the scattering angle integrates to zero, which leaves
$$
\frac1\tau=\frac{2\pi}{\hbar}ND_1\int_0^{2\pi}\frac{d\theta}{2\pi}\,U^2(q)(1-\cos\theta),
\qquad q=2k_F\sin\frac\theta2 .
$$
In the strong-screening limit $U^2=1/(gD_1)^2$ is constant and the average of $1-\cos\theta$ is one. Hence
$$
\frac1{\tau_0}=\frac{2\pi N}{\hbar g^2D_1}=\frac{4\pi^2\hbar N}{g^2m}.
$$
The factor $g^2$ arises because all $g$ species screen the charge, while an electron can scatter into its own species alone.

**Mobility.** The mean drift velocity is $gD_1\langle v\cos\theta\,\Phi\rangle/n=gD_1Fv^2\tau/(2n)$. Since $n=gD_1E_F$ and $v^2=2E_F/m$, with $E_F$ the Fermi energy, this equals $F\tau/m$. With force magnitude $e$ per unit field,
$$
\boxed{\;\mu_0=\frac{e\tau_0}{m}=\frac{g^2e}{4\pi^2\hbar N}\;}
$$
For $g=4$, $g^2/(4\pi^2)=0.4053$, and
$$
\mu_0=0.4053\times1.519\ \mathrm{m^2/Vs}=0.616\ \mathrm{m^2/Vs}\approx6200\ \mathrm{cm^2/Vs}.
$$

## Conditions on density and mass

Let $s=2k_F/q_{TF}$. For finite $s$ the rate integral gives
$$
\frac{\mu_0}{\mu}=\frac1\pi\int_0^\pi\frac{1-\cos\theta}{[1+s\sin(\theta/2)]^2}\,d\theta .
$$
Expand the denominator to first order and use $1-\cos\theta=2\sin^2(\theta/2)$. The correction is $-(4s/\pi)\int_0^\pi\sin^3(\theta/2)\,d\theta=-16s/(3\pi)$, so
$$
\mu=\mu_0\left[1+\frac{16s}{3\pi}+O(s^2)\right].
$$
The coefficient is 1.7, so even $s=0.1$ raises the mobility by 17% at first order, and by about 18% in the full integral. Mass and permittivity, absent from the limit, return here through $q_{TF}$.

The electrons must also travel many wavelengths between collisions. With mean free path $l=\hbar k_F\tau_0/m$ and $k_F^2=4\pi n/g$,
$$
k_Fl=\frac{\hbar k_F^2\mu_0}{e}=\frac{gn}{\pi N}.
$$
Requiring $k_Fl\gg1$ and $s\ll1$ gives
$$
\frac{\pi N}{g}\ll n\ll\frac{gq_{TF}^2}{16\pi}.
$$

A light mass can close this window. Take a GaAs-like layer with rough values $m=0.067\,m_e$, $\kappa=12.9$ and $g=2$, keeping $N=10^{11}\ \mathrm{cm^{-2}}$. The lower and upper scales are $1.57\times10^{11}$ and $1.53\times10^{11}\ \mathrm{cm^{-2}}$, so no density satisfies both conditions. At $n=10^{12}\ \mathrm{cm^{-2}}$, $s=2.6$ and the finite-screening Born mobility is about $14\,000\ \mathrm{cm^2/Vs}$, nine times the $g=2$ limit of 1540.

Independence of mass also needs isotropy. For an elliptical valley with masses $m_x,m_y$, the density of states contains $\sqrt{m_xm_y}$. A constant $U$ scatters equally to all states on the Fermi line, so $\tau_0$ is still a single time, and
$$
\mu_x=\frac{e\tau_0}{m_x}=\mu_0\sqrt{\frac{m_y}{m_x}} .
$$
A mass ratio of 4 gives about 3100 and $12\,300\ \mathrm{cm^2/Vs}$ along the heavy and light directions when all valleys have the same orientation.

## Is the Born approximation justified?

Strong screening makes the potential short-ranged, but not weak. Its strength is measured by the phase shifts $\delta_l$. Enclose the wave $J_l(kr)$ in a large circle of radius $R$, where $\int_0^R rJ_l^2dr\simeq R/(\pi k)$. The potential shifts the level by $\Delta E=(\pi k/R)\int rUJ_l^2dr$. The wall condition gives $\delta_l=-R\,\Delta k$, and $\Delta E=\hbar^2k\,\Delta k/m$, so to first order
$$
\delta_l=-\frac{\pi m}{\hbar^2}\int_0^\infty rU(r)J_l^2(kr)\,dr .
$$
Sum over all integers $l$, using $\sum_lJ_l^2=1$ and $2\pi\int rU\,dr=U(q=0)=\sigma/D$:
$$
\sum_l\delta_l=-\frac{m\sigma}{2\hbar^2D}=-\frac{\pi\sigma}{g}.
$$
For $g=4$ the sum has magnitude 0.79, however large $q_{TF}$ is. Strong screening alone does not make the Born result accurate. At fixed $s$ and $k_F$ the potential falls as $1/g$, so the Born result is approached as $g$ becomes very large.

To go beyond Born, expand the scattering amplitude as $\sum_lT_le^{il\theta}$. The first-order term is $T_l=2\pi\int rUJ_l^2dr=-(2\hbar^2/m)\delta_l$. In the full solution the outgoing partial wave is multiplied by $e^{2i\delta_l}$, so $\delta_l$ is replaced by $a_l=(e^{2i\delta_l}-1)/(2i)$. The average weighted with $1-\cos\theta$ contains
$$
\sum_l\left(|a_l|^2-\mathrm{Re}\,a_l^*a_{l+1}\right)
=\frac12\sum_l|a_l-a_{l+1}|^2
=\frac12\sum_l\sin^2(\delta_l-\delta_{l+1}).
$$
Since $\delta_{-l}=\delta_l$, the terms pair up, and
$$
\frac1\tau=\frac{4\hbar N}{m}\sum_{l=0}^\infty\sin^2(\delta_l-\delta_{l+1}).
$$
If one $s$ wave carried the whole phase $\pi/4$, the Born value $(\pi/4)^2$ would be replaced by $\sin^2(\pi/4)=1/2$, and the mobility would rise by a factor 1.23. The actual screened potential has a larger effect, as the next example shows.

## A cold silicon layer

Rough values for a Si(100) MOS layer are $m=0.19\,m_e$ and permittivities 11.7 for silicon and 3.9 for the oxide, so $\kappa=7.8$. Choose $n=10^{12}$ and $N=10^{11}\ \mathrm{cm^{-2}}$. Then
$$
k_F=0.177\ \mathrm{nm^{-1}},\quad q_{TF}=1.84\ \mathrm{nm^{-1}},\quad s=0.19,\quad
k_Fl=\frac{4\times10}{\pi}=12.7 .
$$
The density lies between the scales $7.9\times10^{10}$ and $2.7\times10^{13}\ \mathrm{cm^{-2}}$. The first-order formula gives $8200\ \mathrm{cm^2/Vs}$. Numerical solution of the Boltzmann equation on the Fermi circle with the full $U(q)$ gives 8300, which is 35% above the limit.

**Beyond Born.** Higher-order scattering also involves $q>2k_F$, where the layer responds more weakly. As a first model, ignore this and use the Thomas–Fermi form $1/(q+q_{TF})$ at every $q$. Numerical integration of the radial Schrödinger equation at $k=k_F$ then gives about $30\,000\ \mathrm{cm^2/Vs}$ for repulsive charges and 3900 for attractive ones. The Born value for both is 8300. With the full $\chi(q)$ the core of the potential is less screened, and the two values become roughly $5\times10^5$ and $5200\ \mathrm{cm^2/Vs}$. The first of these comes from a near cancellation of the scattering and is very sensitive: lowering $n$ by 20% gives about $1.7\times10^5$, and raising it by 25% gives about $4\times10^6$.

The phase shifts also show that linear screening is itself unreliable here. A fully screened charge must displace one electron, so the sum of $\delta_l$ over all $l$ should have magnitude $\pi/g$. In the Thomas–Fermi model the computed sums correspond instead to about 0.6 electron for a repulsive charge and 2.0 for an attractive one. None of these mobilities is therefore a prediction.

For charges of one sign, these changes are factors of about 3.6, 2.2, 59 and 1.6. The combined effect of the layer's thickness and charges at the interface, shown below, is a factor 1.5 for a depth of 3 nm and 1.6 for 3.5 nm, so the corrections beyond Born are comparable to it or larger. With equal numbers of both signs the scattering rates average, and the Thomas–Fermi model gives $6800\ \mathrm{cm^2/Vs}$ and the full $\chi(q)$ about $10\,200$. These lie on either side of the Born value of 8300 and much closer to it.

**Temperature.** The response is linear in the occupation, so $\chi(q,T)$ is the zero-temperature response averaged over Fermi energies $E'$ with weight $-\partial f/\partial E'$. Keeping each energy in the current integral gives
$$
\mu=\frac{eD}{mn}\int_0^\infty dE\left(-\frac{\partial f}{\partial E}\right)E\,\tau(E).
$$
For the thin layer in the Born approximation, without phonons, this yields 7500, 2300 and $1900\ \mathrm{cm^2/Vs}$ at 4.2, 77 and 300 K. The Fermi temperature is 73 K, so the last two cases lie outside the degenerate regime of the problem. They also assume that all electrons stay in one $g=4$ subband. In a Si(100) layer 3 nm deep, a triangular-well estimate puts the next subband and the four other valleys only about 20 meV higher, which leaves roughly 70% of the electrons in the lowest subband at 77 K and 20% at 300 K. These two values describe the model, not a real layer.

**Thickness.** Real electrons lie away from the oxide. Take the density profile $\rho(z)=b^3z^2e^{-bz}/2$ with mean depth $3/b=3$ nm, a rough value. A charge at the interface then acts through $B=\int\rho e^{-qz}dz=(1+q/b)^{-3}$. With the image in the oxide, the interaction between electrons is reduced by
$$
S=\frac{\kappa}{\kappa_{Si}}\left[\iint\rho\rho'e^{-q|z-z'|}dz\,dz'+\frac{\kappa_{Si}-\kappa_{ox}}{\kappa_{Si}+\kappa_{ox}}B^2\right],
$$
so $U=2\pi\sigma e^2B/[\kappa(q+q_{TF}S)]$. Numerical integration gives a zero-temperature Born mobility of $12\,400\ \mathrm{cm^2/Vs}$. If the charges instead sit at the mean depth, the same construction, with their direct and image potentials averaged over $\rho$, gives 9300.

**Valleys.** The limit assumes that both valleys are filled equally. At fixed density, one valley holding all the electrons would have a Fermi energy of 12.6 meV, twice the 6.3 meV for $g=4$. If a splitting larger than 12.6 meV emptied the upper valley, $g$ would be 2 and the limit would fall fourfold to $1540\ \mathrm{cm^2/Vs}$.

In a real cold MOS layer much of the charge sits at or near the oxide interface, and $10^{11}\ \mathrm{cm^{-2}}$ is a plausible but rather high density for a good oxide. The assumption of in-plane charge is then broken. Together with the layer's thickness, this moves the Born value from 8300 to 12 400. If the charges all have one sign, corrections beyond Born can matter more, and interface roughness adds further scattering. The figure of 6200 is thus a reference scale for charged-defect scattering, not a predicted device mobility.

## Comparison of the estimate with the solution

The scaling argument gave $e/(\hbar N)$, and the Born solution multiplies this by $g^2/(4\pi^2)$. The estimate therefore has the right dependence on $N$, and correctly contains no $m$ or $\kappa$. For $g=4$ it is too high by a factor
$$
\frac{4\pi^2}{16}=2.5 .
$$
This fair agreement depends on $g$ being not far from $2\pi$. For $g=2$ the same estimate is too high by $\pi^2\approx10$. Besides the pure number $4\pi^2$, scaling misses the difference between the number of species that screen and the number available as final states. It also cannot reveal that the dimensionless scattering strength is $\pi/g$, which limits the accuracy of the Born solution itself.
